**Low-pressure efficiency of one-rung collisions on a uniform energy ladder**

For a high dissociation threshold, the efficiency relative to strong collisions is β = (1−r)²/(1+r), where r = exp(−δ/kT), δ is the rung spacing and T the bath temperature. The program asserts the finite-threshold form of this law in exact rational arithmetic, by solving linear systems for the mean lifetimes at several values of r and of the threshold rung. It also asserts that the slowest decay rate of the master equation, and the population profile below threshold, agree with the derived formulas. Further assertions compare numerical steady states with the formulas for finite pressure, a growing density of states and exponentially distributed steps. For rough silane-in-nitrogen parameters at 1000 K, the output gives β = 0.085. A harmonic density of states lowers this to 0.055, while exponentially distributed steps with a constant density of states and the same mean downward step give 0.10. The low-pressure law is 1.3 % too high for the ladder at 1 Torr and about five times too high at 760 Torr, with the dissociation rate above threshold held at its threshold value.

## Verification by program

```python
"""
Result under test: on a uniform nondegenerate energy ladder with one-rung
collisions, the low-pressure dissociation efficiency relative to strong
collisions is beta = (1-r)^2/(1+r) for a high threshold.
  r      Boltzmann factor per rung, exp(-step/kT)
  N      first dissociating rung; rungs 0..N-1 are bound
  f      equilibrium population; h = actual population / f
  kappa  dissociation rate above threshold / collision frequency
Example: silane in nitrogen with rough typical parameters.
Energies are in eV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def beta_law(r):
    return (1 - r)**2 / (1 + r)


# ---- Exact mean lifetimes from linear systems in rational arithmetic ----
def mean_collisions(matrix):
    """Mean number of collisions to escape, starting on the bottom rung."""
    n = matrix.shape[0]
    return (sp.eye(n) - matrix).LUsolve(sp.ones(n, 1))[0]


for r_exact in (sp.Rational(1, 3), sp.Rational(3, 5), sp.Rational(9, 10)):
    for n in (1, 4, 8):
        up, down = r_exact / (1 + r_exact), 1 / (1 + r_exact)
        ladder = sp.zeros(n, n)
        ladder[0, 0] = down
        for i in range(n - 1):
            ladder[i, i + 1] = up
            ladder[i + 1, i] = down
        strong = sp.Matrix(n, n, lambda i, j: (1 - r_exact) * r_exact**j)
        ratio = mean_collisions(strong) / mean_collisions(ladder)
        finite = 1 - r_exact**n * (1 + n * (1 - r_exact))
        assert sp.simplify(ratio - beta_law(r_exact) / finite) == 0

# ---- Small-step expansion ----
x = sp.symbols('x', positive=True)
expansion = sp.series(beta_law(sp.exp(-x)), x, 0, 4).removeO()
assert sp.simplify(expansion - (x**2 / 2 - x**3 / 4)) == 0

# ---- Example parameters (rough typical values) ----
threshold, step, temperature = 2.4, 0.04, 1000.0
kT = const.k * temperature / const.e
r = np.exp(-step / kT)
N = round(threshold / step)
beta = beta_law(r)
p_up, p_down = r / (1 + r), 1 / (1 + r)

# ---- Detailed balance admits only one rule on an infinite ladder ----
trial, rungs_until_invalid = p_up + 1e-3, 0
while 0 <= trial <= 1:
    trial = 1 - trial / r
    rungs_until_invalid += 1
    assert rungs_until_invalid < 100
assert 1 - 1.0 / r < 0      # a bottom rung that always moves up is impossible


# ---- Master equation: slowest decay rate and its population profile ----
n_eig = 30
diagonal = np.ones(n_eig)
diagonal[0] = 1 - p_down
off = -np.sqrt(p_up * p_down) * np.ones(n_eig - 1)
values, vectors = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, 1))
beta_eigen = values[0] / r**n_eig
assert abs(beta_eigen / beta - 1) < 1e-4    # finite-threshold terms ~ N r^N
profile = vectors[:, 0] / r**(np.arange(n_eig) / 2)
profile = profile / profile[0]
assert np.allclose(profile, 1 - r**(n_eig - np.arange(n_eig)), atol=1e-4)


# ---- General steady state, fed from the lowest rung ----
def steady_efficiency(P, f, n_bound, kappa=None):
    """Flux / low-pressure strong-collision flux; kappa None means instant."""
    size = n_bound if kappa is None else len(f)
    A = np.eye(size) - P[:size, :size]
    if kappa is not None:
        A[range(n_bound, size), range(n_bound, size)] += kappa
    h = np.ones(size)
    h[1:] = np.linalg.solve(A[1:, 1:], -A[1:, 0])
    if kappa is None:
        flux = np.sum(f[:size] * h * P[:size, size:].sum(axis=1))
    else:
        flux = kappa * np.sum(f[n_bound:] * h[n_bound:])
    return flux / f[n_bound:].sum()


n_below, n_above = 40, 50
size = n_below + n_above
P_uniform = np.diag([p_up] * (size - 1), 1) + np.diag([p_down] * (size - 1), -1)
P_uniform[0, 0], P_uniform[-1, -1] = p_down, p_up
f_uniform = r**(np.arange(size) - n_below)
assert np.allclose(f_uniform @ P_uniform, f_uniform, rtol=1e-10)
assert abs(steady_efficiency(P_uniform, f_uniform, n_below) / beta - 1) < 1e-6
mean_transfer = step * (P_uniform[20] @ (np.arange(size) - 20))
assert np.isclose(mean_transfer, -step * np.tanh(step / (2 * kT)))
assert np.isclose(beta, -mean_transfer / step * (1 - r))

# ---- Vibrational density of states of silane (harmonic, rough) ----
wavenumbers = np.array([2200] * 4 + [970] * 2 + [910] * 3)
cm_to_eV = const.h * const.c * 100 / const.e
quanta = wavenumbers * cm_to_eV
grain_cm = 10
count = np.zeros(4500)
count[0] = 1
for shift in wavenumbers // grain_cm:
    for i in range(shift, len(count)):
        count[i] += count[i - shift]
count_energy = np.arange(len(count)) * grain_cm * cm_to_eV
boltzmann_sum = count * np.exp(-count_energy / kT)
partition = np.prod(1 / (1 - np.exp(-quanta / kT)))
assert abs(boltzmann_sum.sum() / partition - 1) < 1e-6
true_fraction = boltzmann_sum[count_energy >= threshold].sum() / partition


def density(energy):
    """Smooth density of states per eV, steepest-descent Laplace inversion."""
    b = brentq(lambda y: np.sum(quanta / np.expm1(y * quanta)) - energy,
               1e-2, 200)
    curvature = np.sum(quanta**2 * np.exp(b * quanta)
                       / np.expm1(b * quanta)**2)
    log_q = -np.sum(np.log(-np.expm1(-b * quanta)))
    return np.exp(log_q + b * energy) / np.sqrt(2 * np.pi * curvature)


half_window = 940 * cm_to_eV
in_window = np.abs(count_energy - threshold) < half_window
smooth_count = quad(density, threshold - half_window,
                    threshold + half_window)[0]
count_ratio = smooth_count / count[in_window].sum()
assert abs(count_ratio - 1) < 0.04   # steepest descent and window-edge error

# ---- One-rung ladder weighted by the real density of states ----
n_low, n_high = 30, 50
energies = threshold + step * np.arange(-n_low, n_high)
f_real = np.array([density(e) for e in energies])
f_real = f_real * np.exp(-(energies - threshold) / kT)
exchange = np.zeros(len(f_real) - 1)     # equilibrium traffic between rungs
exchange[-1] = f_real[-1] / 2
for i in range(len(exchange) - 2, -1, -1):
    exchange[i] = f_real[i + 1] - exchange[i + 1]
P_real = (np.diag(exchange / f_real[:-1], 1)
          + np.diag(exchange / f_real[1:], -1))
P_real[0, 0] = 1 - P_real[0].sum()
P_real[-1, -1] = 1 - P_real[-1].sum()
assert P_real.min() >= 0 and np.allclose(P_real.sum(axis=1), 1)
beta_real = steady_efficiency(P_real, f_real, n_low)
q = r * density(threshold + step / 2) / density(threshold - step / 2)
assert abs(beta_law(q) / beta_real - 1) < 0.03   # q drifts slowly with energy

# ---- Exponential distribution of downward steps with the same mean ----
fine = 0.004
n_fine = 300
down_factor = np.exp(-fine / step)
up_factor = down_factor * np.exp(-fine / kT)
norm = 1 / (1 / (1 - down_factor) + 1 / (1 - up_factor) - 1)
jump = np.arange(2 * n_fine)[None, :] - np.arange(2 * n_fine)[:, None]
P_exp = norm * np.where(jump > 0, up_factor**np.abs(jump),
                        down_factor**np.abs(jump))
P_exp[np.diag_indices(2 * n_fine)] += 1 - P_exp.sum(axis=1)
f_exp = np.exp(-fine * (np.arange(2 * n_fine) - n_fine) / kT)
beta_exp = steady_efficiency(P_exp, f_exp, n_fine)
assert abs(beta_exp / (step / (step + kT))**2 - 1) < 0.01   # grid error

# ---- Collision frequency and finite pressure ----
diameter_nm = 0.4
mass_silane, mass_nitrogen = 32.0, 28.0
reduced_mass = (mass_silane * mass_nitrogen / (mass_silane + mass_nitrogen)
                * const.atomic_mass)
speed = np.sqrt(8 * const.k * temperature / (np.pi * reduced_mass))
Z_torr = (const.torr / (const.k * temperature)
          * np.pi * (diameter_nm * 1e-9)**2 * speed)
k_threshold = const.e / (const.h * density(threshold))
pressure_factor = {}
for pressure in (1, 760):
    kappa = k_threshold / (Z_torr * pressure)
    s = ((1 + kappa) - np.sqrt((1 + kappa)**2 - 4 * p_up * p_down)) / (2 * p_up)
    formula = (1 - s) / (1 - r * s)
    solved = steady_efficiency(P_uniform, f_uniform, n_below, kappa) / beta
    assert abs(solved / formula - 1) < 1e-5
    pressure_factor[pressure] = (kappa, s, solved)

# ---- Output ----
print(f"threshold energy: {threshold:.2f} eV")
print(f"energy step: {step:.3f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"step / kT: {step / kT:.4f}")
print(f"threshold rung N: {N}")
print(f"Boltzmann factor per rung r: {r:.4f}")
print(f"upward probability: {p_up:.4f}")
print(f"downward probability: {p_down:.4f}")
print(f"rungs until a 0.001 error in p_up is invalid: {rungs_until_invalid}")
print(f"efficiency beta: {beta:.4f}")
print(f"crossing factor (1-r)/(1+r): {(1 - r) / (1 + r):.4f}")
print(f"depletion factor 1-r: {1 - r:.4f}")
for below in (1, 2, 5, 10):
    print(f"h at {below} rungs below threshold: {profile[n_eig - below]:.4f}")
print(f"mean energy transfer per collision: {mean_transfer:.5f} eV")
print(f"small-step estimate |mean transfer|/kT: {-mean_transfer / kT:.4f}")
print(f"strong-collision probability r^N: {r**N:.3e}")
print(f"finite-threshold term r^N[1+N(1-r)]: {r**N * (1 + N * (1 - r)):.2e}")
print(f"efficiency from eigenvalue, N = {n_eig}: {beta_eigen:.6f}")
print(f"efficiency from formula, six digits: {beta:.6f}")
print(f"second / first decay rate, N = {n_eig}: {values[1] / values[0]:.2e}")
for other_T in (800, 1200):
    other_r = np.exp(-step * const.e / (const.k * other_T))
    print(f"efficiency at {other_T} K, same step: {beta_law(other_r):.4f}")
print("silane wavenumbers (rough): 4 x %d, 2 x %d, 3 x %d cm^-1"
      % (wavenumbers[0], wavenumbers[4], wavenumbers[6]))
print(f"density of states at threshold: {density(threshold):.3e} per eV")
print(f"smooth / direct state count near threshold: {count_ratio:.4f}")
print(f"local population ratio q: {q:.4f}")
print(f"efficiency, real density of states: {beta_real:.4f}")
print(f"efficiency, formula with q: {beta_law(q):.4f}")
print(f"change from density of states: {100 * (beta_real / beta - 1):.1f} %")
print(f"efficiency, exponential steps (solved): {beta_exp:.4f}")
print(f"efficiency, exponential formula: {(step / (step + kT))**2:.4f}")
print(f"change from step distribution: {100 * (beta_exp / beta - 1):.1f} %")
print(f"collision diameter (rough): {diameter_nm:.1f} nm")
print(f"mean relative speed: {speed:.0f} m/s")
print(f"collision frequency at 1 Torr: {Z_torr:.3e} s^-1")
print(f"dissociation rate at threshold 1/(h rho): {k_threshold:.3e} s^-1")
for pressure, (kappa, s, factor) in pressure_factor.items():
    print(f"kappa at {pressure} Torr: {kappa:.4g}")
    print(f"root s at {pressure} Torr: {s:.4f}")
    print(f"rate / low-pressure law at {pressure} Torr: {factor:.4f}")
print(f"bare-ladder rate at 1 Torr: {Z_torr * beta * r**N:.2e} s^-1")
print(f"harmonic fraction above threshold: {true_fraction:.3e}")
print(f"harmonic fraction / r^N: {true_fraction / r**N:.2e}")
print(f"rate with real density of states, 1 Torr: "
      f"{Z_torr * beta_real * true_fraction:.2e} s^-1")
print("checks complete")
```

Output:

```
threshold energy: 2.40 eV
energy step: 0.040 eV
temperature: 1000 K
thermal energy kT: 0.08617 eV
step / kT: 0.4642
threshold rung N: 60
Boltzmann factor per rung r: 0.6286
upward probability: 0.3860
downward probability: 0.6140
rungs until a 0.001 error in p_up is invalid: 13
efficiency beta: 0.0847
crossing factor (1-r)/(1+r): 0.2280
depletion factor 1-r: 0.3714
h at 1 rungs below threshold: 0.3714
h at 2 rungs below threshold: 0.6048
h at 5 rungs below threshold: 0.9018
h at 10 rungs below threshold: 0.9904
mean energy transfer per collision: -0.00912 eV
small-step estimate |mean transfer|/kT: 0.1058
strong-collision probability r^N: 8.027e-13
finite-threshold term r^N[1+N(1-r)]: 1.87e-11
efficiency from eigenvalue, N = 30: 0.084673
efficiency from formula, six digits: 0.084672
second / first decay rate, N = 30: 4.37e+05
efficiency at 800 K, same step: 0.1242
efficiency at 1200 K, same step: 0.0613
silane wavenumbers (rough): 4 x 2200, 2 x 970, 3 x 910 cm^-1
density of states at threshold: 2.411e+06 per eV
smooth / direct state count near threshold: 1.0117
local population ratio q: 0.6954
efficiency, real density of states: 0.0546
efficiency, formula with q: 0.0547
change from density of states: -35.6 %
efficiency, exponential steps (solved): 0.1003
efficiency, exponential formula: 0.1005
change from step distribution: 18.5 %
collision diameter (rough): 0.4 nm
mean relative speed: 1191 m/s
collision frequency at 1 Torr: 5.780e+06 s^-1
dissociation rate at threshold 1/(h rho): 1.003e+08 s^-1
kappa at 1 Torr: 17.35
root s at 1 Torr: 0.0335
rate / low-pressure law at 1 Torr: 0.9873
kappa at 760 Torr: 0.02283
root s at 760 Torr: 0.9191
rate / low-pressure law at 760 Torr: 0.1917
bare-ladder rate at 1 Torr: 3.93e-07 s^-1
harmonic fraction above threshold: 3.889e-08
harmonic fraction / r^N: 4.84e+04
rate with real density of states, 1 Torr: 1.23e-02 s^-1
checks complete
```
